# Energy Distribution After N Equal-Mass Hard-Sphere Collisions with Stationary Gas: test program

```python
"""Energy of an atom after N equal-mass hard-sphere collisions with gas at rest.

Result under test: p_N(E) = ln(E0/E)**(N-1) / (E0*(N-1)!) for 0 < E < E0.
E0: starting energy; E: energy after N collisions (eV); N: number of collisions.
Velocities are scaled so that the energy of the followed atom is |v|**2 in eV.
b: impact parameter; d: centre distance at contact. Example: Al atoms in N2 gas.
"""
import numpy as np
from math import factorial, log, exp, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

rng = np.random.default_rng(20417)

# Inputs of the example (rough typical values)
E0 = 10.0                 # eV
pressure_mtorr = 5.0
temperature = 400.0       # K
gap = 0.080               # m
d_nm = 0.30
mass_al, mass_n = 26.98, 14.007   # u
e_low = 0.1               # eV, mark for slow atoms
n_main = 3


def density(e, n, start=E0):
    return log(start / e) ** (n - 1) / (start * factorial(n - 1))


def cumulative(e, n, start=E0):
    if e >= start:
        return 1.0
    ell = log(start / e)
    return e / start * sum(ell ** j / factorial(j) for j in range(n))


def energy(v):
    return np.sum(v * v, axis=1)


def collide(v, w, ratio=1.0):
    """Hard-sphere collision; ratio = gas mass / atom mass. Returns v', b^2/d^2."""
    g = v - w
    ghat = g / np.linalg.norm(g, axis=1)[:, None]
    s = rng.random(len(v))
    phi = 2 * pi * rng.random(len(v))
    helper = np.where(np.abs(ghat[:, :1]) < 0.9, [[1.0, 0, 0]], [[0, 1.0, 0]])
    e1 = np.cross(ghat, helper)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(ghat, e1)
    side = np.cos(phi)[:, None] * e1 + np.sin(phi)[:, None] * e2
    normal = np.sqrt(1 - s)[:, None] * ghat + np.sqrt(s)[:, None] * side
    push = 2 * ratio / (1 + ratio) * np.sum(g * normal, axis=1)
    return v - push[:, None] * normal, s


def beam(count):
    v = np.zeros((count, 3))
    v[:, 2] = sqrt(E0)
    return v


# Chain of vector collisions against the kinematic law and the distribution
samples = 200000
v = beam(samples)
for n in range(1, 6):
    old = v
    v, s = collide(old, np.zeros_like(old))
    kept = energy(v) / energy(old)
    assert np.allclose(kept, s, atol=1e-10)
    if n == 1:
        cos_lab = v[:, 2] / np.sqrt(energy(v))
        assert np.allclose(cos_lab, np.sqrt(kept), atol=1e-6)
    for e in (0.01, 0.1, 1.0, 3.0, 7.0):
        assert abs(np.mean(energy(v) < e) - cumulative(e, n)) < 0.006
    assert abs(np.mean(np.log(E0 / energy(v))) - n) < 0.03

# Recursion, cumulative probability and moments by quadrature
for n in range(1, 6):
    for e in (0.05, 0.8, 6.0):
        if n > 1:
            step = quad(lambda x: density(x, n - 1) / x, e, E0)[0]
            assert abs(step / density(e, n) - 1) < 1e-7
        area = quad(density, 0, e, args=(n,), limit=200)[0]
        assert abs(area - cumulative(e, n)) < 1e-6
    for k in (0, 1, 2):
        moment = quad(lambda x: x ** k * density(x, n), 0, E0, limit=200)[0]
        assert abs(moment * (k + 1) ** n / E0 ** k - 1) < 1e-5

# Mean free path and collision count on a straight path through random centres
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * temperature)
d = d_nm * 1e-9
mfp = 1 / (gas_density * pi * d ** 2)
mean_count = gap / mfp
side_length = 20 * d
centres = int(round(gas_density * side_length ** 2 * gap))
trials = 10000
xy = (rng.random((trials, centres, 2)) - 0.5) * side_length
hits = np.sum(xy[:, :, 0] ** 2 + xy[:, :, 1] ** 2 < d ** 2, axis=1)
del xy
poisson_main = exp(-mean_count) * mean_count ** n_main / factorial(n_main)
assert abs(hits.mean() - mean_count) < 0.09
assert abs(np.mean(hits == n_main) - poisson_main) < 0.025

# Selection by arrival: plane gap, launch along the normal, both walls absorb
v = beam(600000)
z = np.zeros(len(v))
launched = len(v)
arrival_mean, arrival_share = [], []
for n in range(n_main + 1):
    z = z + mfp * rng.exponential(size=len(v)) * v[:, 2] / np.sqrt(energy(v))
    there = z >= gap
    arrival_mean.append(energy(v[there]).mean())
    arrival_share.append(there.sum() / launched)
    inside = (z > 0) & (z < gap)
    v, z = v[inside], z[inside]
    v, _ = collide(v, np.zeros_like(v))
h = mean_count


def one_hit(mu, x):
    return 2 * mu * exp(-x - (h - x) / mu)


share_one = dblquad(one_hit, 0, h, 0, 1)[0]
energy_one = dblquad(lambda mu, x: E0 * mu ** 2 * one_hit(mu, x), 0, h, 0, 1)[0]
assert abs(arrival_share[0] - exp(-h)) < 0.003
assert abs(arrival_share[1] - share_one) < 0.004
assert abs(arrival_mean[1] / (energy_one / share_one) - 1) < 0.025
assert arrival_mean[n_main] > 1.05 * E0 / 2 ** n_main

# Thermal gas: partners drawn with weight proportional to relative speed
kT = const.k * temperature / const.e
sigma = sqrt(kT / 2)


def thermal_partner(v):
    w = np.empty_like(v)
    todo = np.arange(len(v))
    while todo.size:
        trial = rng.normal(0, sigma, (todo.size, 3))
        vt = v[todo]
        bound = np.linalg.norm(vt, axis=1) + 6 * sigma
        speed = np.linalg.norm(vt - trial, axis=1)
        good = rng.random(todo.size) * bound < speed
        w[todo[good]] = trial[good]
        todo = todo[~good]
    return w


v = beam(100000)
for n in range(1, 23):
    v, _ = collide(v, thermal_partner(v))
    if n == n_main:
        warm_mean = energy(v).mean()
        warm_low = np.mean(energy(v) < e_low)
stationary_mean = energy(v).mean()
assert abs(stationary_mean / (1.75 * kT) - 1) < 0.025


# Unequal masses: whole N2 molecule, and a single N atom struck as if free
def kept_mean(ratio):
    return 1 - 2 * ratio / (1 + ratio) ** 2


ratio_n2, ratio_n = 2 * mass_n / mass_al, mass_n / mass_al
for ratio in (ratio_n2, ratio_n):
    start = beam(samples)
    after, _ = collide(start, np.zeros_like(start), ratio)
    kept = energy(after) / E0
    assert abs(kept.mean() - kept_mean(ratio)) < 0.004
    floor = ((1 - ratio) / (1 + ratio)) ** 2
    assert kept.min() > floor - 1e-10 and kept.min() < floor + 1e-3

# Soft repulsion: classical deflection angle for a central potential (nm, eV)
nodes, weights = np.polynomial.legendre.leggauss(200)
theta = (nodes + 1) * pi / 4
theta_w = weights * pi / 4


def deflection(b, e_cm, potential):
    r0 = brentq(lambda r: r * r * (1 - potential(r) / e_cm) - b * b,
                1e-6, 50.0, xtol=1e-14, rtol=1e-14, maxiter=1000)
    u = np.sin(theta)
    radial = 1 - potential(r0 / u) / e_cm - (b * u / r0) ** 2
    return pi - 2 * b / r0 * np.sum(theta_w * np.cos(theta) / np.sqrt(radial))


for b in (0.2, 1.0):
    exact = 2 * np.arctan(1.0 / (2 * 1.5 * b))
    assert abs(deflection(b, 1.5, lambda r: 1.0 / r) - exact) < 1e-6

v_contact = 0.5           # eV, potential at the contact distance
soft_range = 0.03         # nm, decay length of the repulsion
b_nodes, b_weights = np.polynomial.legendre.leggauss(60)


def transfer(e_lab, decay):
    """Momentum-transfer area / (pi d^2): all b, and the part with b < d."""
    def potential(r):
        return v_contact * np.exp(-(r - d_nm) / decay)
    parts = []
    for lo, hi in ((0, d_nm), (d_nm, d_nm + 20 * decay)):
        bs = lo + (b_nodes + 1) * (hi - lo) / 2
        chi = np.array([deflection(b, e_lab / 2, potential) for b in bs])
        total = np.sum(b_weights * (1 - np.cos(chi)) * 2 * bs) * (hi - lo) / 2
        parts.append(total / d_nm ** 2)
    return sum(parts), parts[0]


assert abs(transfer(1.0, 0.001)[0] - 1) < 0.03
soft_energies = (10.0, 1.0, 0.1)
soft = [transfer(e, soft_range) for e in soft_energies]
assert soft[0][0] < soft[1][0] < soft[2][0]

# Spread of starting energies: Thompson spectrum with a cutoff
binding, cutoff = 3.4, 100.0      # eV


def source(e):
    return e / (e + binding) ** 3


norm = quad(source, 0, cutoff, points=[binding])[0]
source_mean = quad(lambda e: e * source(e), 0, cutoff, points=[binding])[0] / norm
source_low = quad(lambda e: source(e) * cumulative(e_low, n_main, e),
                  0, cutoff, points=[e_low, binding], limit=200)[0] / norm

print(f"Starting energy: {E0:.1f} eV; gas pressure: {pressure_mtorr:.1f} mTorr")
print(f"Gas temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Gap: {gap*1e3:.0f} mm; contact distance: {d_nm:.2f} nm")
print(f"Gas number density: {gas_density*1e-6:.3e} cm^-3")
print(f"Hard-sphere cross-section: {pi*d_nm**2:.4f} nm^2")
print(f"Mean free path: {mfp*1e3:.1f} mm")
print(f"Mean collisions on a path equal to the gap: {mean_count:.2f}")
print(f"Poisson probability of {n_main} collisions on it: {poisson_main:.3f}")
print("After N collisions, gas at rest, equal masses:")
for n in range(1, 6):
    median = brentq(lambda e: cumulative(e, n) - 0.5, 1e-9, E0 * (1 - 1e-12))
    print(f"N={n}: mean {E0/2**n:.4f} eV, geometric mean {E0*exp(-n):.4f} eV, "
          f"median {median:.4f} eV")
    print(f"     fraction above 1 eV {1-cumulative(1.0, n):.4f}, "
          f"density at 1 eV {density(1.0, n):.4f} eV^-1")
spread = E0 * sqrt(3.0 ** -n_main - 4.0 ** -n_main)
print(f"Standard deviation, N={n_main}: {spread:.3f} eV")
cold_low = cumulative(e_low, n_main)
print(f"Fraction below {e_low} eV, N={n_main}: {cold_low:.4f}")
print("Arrivals at the far wall (simulation):")
for n in range(n_main + 1):
    print(f"N={n}: share of launched atoms {arrival_share[n]:.3f}, "
          f"mean energy {arrival_mean[n]:.2f} eV")
print(f"One-collision arrivals by quadrature: {energy_one/share_one:.2f} eV")
print(f"Thermal gas, N={n_main}: mean {warm_mean:.2f} eV, "
      f"fraction below {e_low} eV {warm_low:.3f}")
print(f"Thermal gas, N=22: mean {stationary_mean:.4f} eV; "
      f"7kT/4: {1.75*kT:.4f} eV")
print(f"Masses: Al {mass_al:.2f} u, N2 {2*mass_n:.2f} u, N {mass_n:.2f} u")
print(f"Mean kept fraction per collision, N2 mass: {kept_mean(ratio_n2):.5f}")
print(f"Least kept fraction, N2 mass: {((1-ratio_n2)/(1+ratio_n2))**2:.2e}")
print(f"Mean kept fraction, free N atom: {kept_mean(ratio_n):.3f}")
print(f"Mean after N={n_main}, free N atoms: {E0*kept_mean(ratio_n)**n_main:.2f} eV")
print(f"Soft repulsion: {v_contact} eV at contact, decay length {soft_range} nm")
for e, (area, near) in zip(soft_energies, soft):
    print(f"At {e:.1f} eV: momentum-transfer area/(pi d^2) {area:.2f}, "
          f"mean kept fraction for b<d {1-near/2:.2f}")
print(f"Thompson source: binding {binding} eV, cutoff {cutoff:.0f} eV, "
      f"mean {source_mean:.2f} eV")
print(f"Thompson source, N={n_main}: mean {source_mean/2**n_main:.2f} eV, "
      f"fraction below {e_low} eV {source_low:.3f}")
print("every check passed")
```

It prints:

```
Starting energy: 10.0 eV; gas pressure: 5.0 mTorr
Gas temperature: 400 K; kT: 0.0345 eV
Gap: 80 mm; contact distance: 0.30 nm
Gas number density: 1.207e+14 cm^-3
Hard-sphere cross-section: 0.2827 nm^2
Mean free path: 29.3 mm
Mean collisions on a path equal to the gap: 2.73
Poisson probability of 3 collisions on it: 0.221
After N collisions, gas at rest, equal masses:
N=1: mean 5.0000 eV, geometric mean 3.6788 eV, median 5.0000 eV
     fraction above 1 eV 0.9000, density at 1 eV 0.1000 eV^-1
N=2: mean 2.5000 eV, geometric mean 1.3534 eV, median 1.8668 eV
     fraction above 1 eV 0.6697, density at 1 eV 0.2303 eV^-1
N=3: mean 1.2500 eV, geometric mean 0.4979 eV, median 0.6897 eV
     fraction above 1 eV 0.4046, density at 1 eV 0.2651 eV^-1
N=4: mean 0.6250 eV, geometric mean 0.1832 eV, median 0.2542 eV
     fraction above 1 eV 0.2012, density at 1 eV 0.2035 eV^-1
N=5: mean 0.3125 eV, geometric mean 0.0674 eV, median 0.0936 eV
     fraction above 1 eV 0.0841, density at 1 eV 0.1171 eV^-1
Standard deviation, N=3: 1.463 eV
Fraction below 0.1 eV, N=3: 0.1621
Arrivals at the far wall (simulation):
N=0: share of launched atoms 0.065, mean energy 10.00 eV
N=1: share of launched atoms 0.102, mean energy 6.39 eV
N=2: share of launched atoms 0.111, mean energy 3.44 eV
N=3: share of launched atoms 0.102, mean energy 1.71 eV
One-collision arrivals by quadrature: 6.39 eV
Thermal gas, N=3: mean 1.29 eV, fraction below 0.1 eV 0.122
Thermal gas, N=22: mean 0.0605 eV; 7kT/4: 0.0603 eV
Masses: Al 26.98 u, N2 28.01 u, N 14.01 u
Mean kept fraction per collision, N2 mass: 0.50018
Least kept fraction, N2 mass: 3.54e-04
Mean kept fraction, free N atom: 0.550
Mean after N=3, free N atoms: 1.66 eV
Soft repulsion: 0.5 eV at contact, decay length 0.03 nm
At 10.0 eV: momentum-transfer area/(pi d^2) 0.64, mean kept fraction for b<d 0.68
At 1.0 eV: momentum-transfer area/(pi d^2) 1.06, mean kept fraction for b<d 0.50
At 0.1 eV: momentum-transfer area/(pi d^2) 1.58, mean kept fraction for b<d 0.36
Thompson source: binding 3.4 eV, cutoff 100 eV, mean 14.40 eV
Thompson source, N=3: mean 1.80 eV, fraction below 0.1 eV 0.245
every check passed
```
